# Semi-Implicit Fourier Evolution of Ferroelectric Domains with a Certified Timestep

## Result

A ferroelectric film of thickness $t_f$ lies on a dielectric of thickness $t_d$, between a gate metal at $z=0$ and a lower metal. Its polarization $P(x,y,t)$ points along $z$, is uniform through the film (columnar domains) and is periodic in the plane. On an $N\times N$ grid the free energy per volume of ferroelectric is

$$F=\langle f(P)\rangle+\tfrac12\sum_k\lambda_k|P_k|^2-E\langle P\rangle,\qquad f=\tfrac a2P^2+\tfrac b4P^4,$$

with $b>0$ and $\lambda_k=gk^2+d_k$, where $g>0$ sets the gradient energy and $d_k>0$ the depolarization energy. Brackets are grid averages, $P_k=\langle Pe^{-i\mathbf k\cdot\mathbf r}\rangle$, and $E$ is the field applied by the gate. The dynamics is $\rho\,\partial_tP=-\delta F/\delta P$ with viscosity $\rho$.

Split $\lambda=\lambda^I+\lambda^E$ into an implicit part $\lambda^I\ge0$ and an explicit part, and let $\alpha=\rho/\tau+S$, with timestep $\tau$ and optional stabilizer $S\ge0$. The step is

$$(\alpha+\lambda^I_k)P_k^{n+1}=(\alpha-\lambda^E_k)P_k^n-[f'(P^n)]_k+E\,\delta_{k0}.\tag{1}$$

Let $M$ be the largest $|P|$ in the old and new fields, $L=a+3bM^2$, $\mu=\max_k(\lambda^E_k-\lambda^I_k)$ and $\delta=P^{n+1}-P^n$. At fixed $E$,

$$F^{n+1}-F^n\le-m\langle\delta^2\rangle,\qquad m=\alpha-\tfrac12(L+\mu).\tag{2}$$

If $m\ge0$, the energy cannot rise. Since $M$ involves the new field, this is a certificate evaluated after a trial step, not a promise of unconditional stability.

## The energy of the stack

**Landau part.** Minima of $f$ at $\pm P_0$ require $b=-a/P_0^2$ with $a<0$. The restoring field $-f'=|a|P(1-P^2/P_0^2)$ is largest at $P=P_0/\sqrt3$, where it equals the intrinsic coercive field $E_c=2|a|P_0/(3\sqrt3)$. Hence $a=-3\sqrt3E_c/(2P_0)$.

**Depolarization.** Ground both metals and take one lateral wave with $k>0$. Laplace's equation gives, in terms of the interface potential $\phi_i$,

$$\phi=\phi_i\frac{\sinh kz}{\sinh kt_f}\ \text{(film)},\qquad \phi=\phi_i\frac{\sinh k(t_f+t_d-z)}{\sinh kt_d}\ \text{(dielectric)}.$$

The normal displacement is $-\varepsilon_f\phi'+P_k$ in the film and $-\varepsilon_d\phi'$ in the dielectric. Its continuity at $z=t_f$ reads

$$P_k-\varepsilon_fk\coth(kt_f)\phi_i=\varepsilon_dk\coth(kt_d)\phi_i .$$

The field averaged through the film is $-\phi_i/t_f=-d_kP_k$, so

$$d_k=\frac{1}{t_fk[\varepsilon_f\coth(kt_f)+\varepsilon_d\coth(kt_d)]}.$$

This average is the force on a polarization that cannot vary with $z$, and it follows from the energy $\frac12d_k|P_k|^2$. As $k\to0$, $k\coth(kt)\to1/t$ and $d_0=1/[t_f(C_f+C_d)]$, with $C_f=\varepsilon_f/t_f$ and $C_d=\varepsilon_d/t_d$. A finite-volume solution of Poisson's equation at $k=0$, 0.1, 0.7 and 3 nm$^{-1}$ agrees with $d_k$ to a relative $3\times10^{-5}$.

**Gate voltage.** With $P=0$ and gate voltage $V$, the capacitors in series obey $C_f(V-\phi_i)=C_d\phi_i$. The film field is therefore $E=(V-\phi_i)/t_f=VC_d/[t_f(C_f+C_d)]$. At fixed voltage it enters $F$ as $-E\langle P\rangle$; a term in $V^2$ independent of $P$ is dropped.

## Proof of energy decay

Write $\Lambda$ for multiplication by $\lambda_k$ in Fourier space. By Parseval's relation $\sum_k\lambda_k|P_k|^2=\langle P\Lambda P\rangle$, so a small change $\eta$ changes $F$ by $\langle(f'(P)+\Lambda P-E)\eta\rangle$. The force used on the grid is thus the gradient of the energy used on the grid, whatever aliasing the cubic term produces.

Let $P$ be the old field and $P'=P+\delta$ the new one. At each grid point Taylor's theorem gives

$$f(P')-f(P)\le f'(P)\delta+\tfrac L2\delta^2,$$

because $f''=a+3bP^2$ grows with $|P|$ and so does not exceed $L$ on the segment between $P$ and $P'$. For the quadratic part, symmetry of $\Lambda$ gives

$$\tfrac12\langle P'\Lambda P'\rangle-\tfrac12\langle P\Lambda P\rangle=\langle\delta\Lambda P'\rangle-\tfrac12\langle\delta\Lambda\delta\rangle.$$

Adding these and the field term,

$$F'-F\le\langle\delta(f'(P)+\Lambda P'-E)\rangle+\tfrac L2\langle\delta^2\rangle-\tfrac12\langle\delta\Lambda\delta\rangle.$$

Equation (1) can be rearranged as $f'(P)+\Lambda^IP'+\Lambda^EP-E=-\alpha\delta$. Since $\Lambda P'=\Lambda^IP'+\Lambda^EP+\Lambda^E\delta$, the first bracket equals $-\alpha\delta+\Lambda^E\delta$. With $\Lambda=\Lambda^I+\Lambda^E$,

$$F'-F\le-(\alpha-\tfrac L2)\langle\delta^2\rangle+\tfrac12\langle\delta(\Lambda^E-\Lambda^I)\delta\rangle.$$

The last average is at most $\mu\langle\delta^2\rangle$, which gives (2).

## Algorithm and cost

With everything quadratic implicit and $S=0$, we have $\lambda^I=\lambda$, $\lambda^E=0$ and $\mu=-\lambda_{\min}$:

```
Pk = FFT(P)                      # normalized by 1/N^2
while t < T:
    h = FFT(a*P + b*P^3 - E)     # once per accepted step
    repeat:
        tau = min(tau, T - t)
        alpha = rho/tau
        Qk = (alpha*Pk - h)/(alpha + lambda)
        Q = real(IFFT(Qk))
        M = max(|P|, |Q|) over the grid
        m = alpha - (a + 3*b*M^2)/2 + lambda_min/2
        if m >= 0: accept, leave repeat
        tau = tau/2
    P, Pk, t = Q, Qk, t + tau
```

An accepted step costs one forward transform and one inverse transform per trial, hence $O(N^2\log N)$ operations. The energy needs no further transform, because $Q_k$ is at hand.

The halving ends: as $\tau\to0$ the trial field tends to the old one, so $L$ stays bounded while $\alpha$ grows without limit. At fixed $E$ the accepted fields also stay bounded, because $F$ does not rise and the quartic term dominates it at large $P$. On a fixed grid the step forced by the certificate therefore has a positive floor.

## Linear stability limit

Let $P_e$ be a uniform equilibrium, stable in the continuous dynamics: $f''(P_e)+\lambda_k>0$ for all $k$. A small wave is multiplied in each step by

$$G_k=\frac{\alpha-f''(P_e)-\lambda^E_k}{\alpha+\lambda^I_k}.$$

The condition $G_k<1$ is $f''+\lambda_k>0$, which holds. The condition $G_k>-1$ is $2\alpha>f''+\lambda_k^E-\lambda_k^I$. Taking the worst wave and $S=0$,

$$\tau<\tau_c=\frac{2\rho}{f''(P_e)+\mu}\quad\text{if } f''(P_e)+\mu>0;$$

otherwise every $\tau$ is linearly stable. This is the threshold of (2) with $L$ replaced by $f''(P_e)$, so the energy bound loses nothing near a uniform state.

The numbers below use $P_0=20$ µC/cm², $E_c=2$ MV/cm, $t_f=5$ nm, $t_d=1.5$ nm, relative permittivities 30 and 3.9, $g=10^{-9}$ m³/F, $\rho=1$ Ω m and a $96\times96$ grid of spacing 0.5 nm. Then $a=-2.598$, $d_0=2.627$, $\lambda_{\min}=1.407$ and $\lambda_{\max}=79.03$, all in $10^9$ m/F.

A gate voltage of 5 V gives $E=3.02$ MV/cm and a uniform state $P_e=16.6$ µC/cm² with $f''=2.777\times10^9$ m/F. For this state:

- Explicit Euler has $\mu=\lambda_{\max}$ and $\tau_c=2/(2.777+79.03)=0.0244$ ns. On a fine grid $\lambda_{\max}\approx2g\pi^2/\Delta x^2$, so this limit shrinks as $\Delta x^2$.
- With the gradient term alone implicit, $\mu=\max_k(d_k-gk^2)=d_0$, since $d_k$ falls with $k$. Then $\tau_c=2/(2.777+2.627)=0.370$ ns, with no $\Delta x^2$ penalty.
- With depolarization implicit too, $\mu=-\lambda_{\min}$ and $\tau_c=2/(2.777-1.407)=1.46$ ns.

Each limit was tested by following its worst wave, of initial amplitude $3\times10^{-6}P_e$, for 100 steps. At $0.98\,\tau_c$ the wave decayed and the energy fell; at $1.02\,\tau_c$ both grew.

A second test started from $P_e$ with 0.1% rms noise and $\tau=2.92$ ns, twice the last limit. Without the certificate the energy first rose at step 3. With it, $\tau$ was halved twice, to 0.73 ns, and the field returned to $P_e$. One halving gives $\tau_c$ itself, which is not enough: the noise makes $M$ exceed $P_e$, hence $L>f''(P_e)$.

## Stability is not accuracy

At zero bias the state $P=0$ has the exact growth rate $-(a+\lambda_k)/\rho$. Since $d_0>|a|$, it is stable, barely, against uniform polarization. Since $\lambda_{\min}<|a|$, it is unstable against stripes. The fastest wave minimizes $gk^2+d_k$; here its period is 9.49 nm. When $kt_f$ and $kt_d$ are both large, $d_k\approx1/[t_f(\varepsilon_f+\varepsilon_d)k]$, and setting the derivative of $\lambda_k$ to zero gives the period $2\pi[2gt_f(\varepsilon_f+\varepsilon_d)]^{1/3}$.

The fully implicit quadratic step with $S=0$ gives instead the rate

$$\frac{\ln G}{\tau}=\frac1\tau\ln\frac{1+|a|\tau/\rho}{1+\lambda\tau/\rho}
=\frac{|a|-\lambda}{\rho}\left[1-\frac{(|a|+\lambda)\tau}{2\rho}+O(\tau^2)\right].$$

For an unstable wave it is too slow at every $\tau$, because $\ln G\le G-1=(|a|-\lambda)\tau/(\rho+\lambda\tau)$, which is less than $(|a|-\lambda)\tau/\rho$. The exact rate of the fastest wave on the grid is $2.598-1.407=1.191$ ns$^{-1}$. The scheme gives 1.083, 0.600 and 0.111 ns$^{-1}$ at $\tau=0.05$, 0.5 and 5 ns.

A constant stabilizer does not cure this. Equation (1) contains $\tau$ and $S$ only through $\alpha$, so a step $(\tau,S)$ is the same map as an unstabilized step

$$\tau'=\frac{\rho}{\alpha}=\frac{\tau}{1+S\tau/\rho}<\frac\rho S .$$

The choice $S=\frac12[f''(P_0)-\lambda_{\min}]=1.895\times10^9$ m/F makes $m$ positive for any $\tau$ as long as $|P|\le P_0$. At $\tau=5$ ns, however, the field advances as in a step of 0.477 ns while the clock records 5 ns, and the apparent growth rate drops to 0.059 ns$^{-1}$. For time-resolved work, set $S=0$ and also limit $\tau$ by accuracy. For the early growth of stripes, the expansion above gives $\tau\lesssim2\epsilon\rho/(|a|+\lambda_{\min})$ for a relative rate error $\epsilon$.

The nonlinear evolution converges at first order. From noise of rms $0.1P_0$, the field at 4 ns was compared with an explicit fourth-order Runge–Kutta solution with step 0.02 ns. The rms difference, relative to the rms of that solution, was 4.5%, 2.2% and 1.1% for $\tau=0.02$, 0.01 and 0.005 ns.

## Relaxation at zero bias

An energy scale comes from one sinusoid $P=A\cos\mathbf k\cdot\mathbf r$. With $\langle\cos^2\rangle=\frac12$ and $\langle\cos^4\rangle=\frac38$,

$$F=\tfrac14(a+\lambda)A^2+\tfrac{3}{32}bA^4 .$$

Setting $dF/dA=0$ gives $A^2=-4(a+\lambda)/(3b)$. The quartic term is then $-\frac18(a+\lambda)A^2$, so

$$F=\tfrac18(a+\lambda)A^2=-\frac{(a+\lambda)^2}{6b}.$$

Being the energy of a trial field, this is an upper bound on the minimum. With $b=6.495\times10^{10}$ m⁵/(F C²), $A=15.6$ µC/cm² and $F=-3.64$ J/cm³. Relaxing this wave for 40 ns lowers $F$ to $-3.91$ J/cm³.

Runs from the same noise, of rms $0.01P_0$, gave:

| $\tau$ (ns) | $F$ at 10 ns (J/cm³) | $F$ at 40 ns (J/cm³) |
|---|---|---|
| 0.05 | −3.353 | −3.664 |
| 0.5 | −1.545 | −3.583 |
| 5 | −0.0003 | −0.149 |

No step was rejected, and every step satisfied (2) to rounding error. Yet the run with $\tau=5$ ns has barely formed domains after 40 ns. Its certificate passes because $m\ge0$ there needs only $M\le15.0$ µC/cm². Monotonic decay of $F$ is therefore no evidence that the times are right.

The run with $\tau=0.05$ ns ends with a mean period of 9.36 nm (9.6 nm if harmonics are left out of the mean), close to the linear prediction. Its energy lies 6% above that of the relaxed single wave, relative to the latter; other noise seeds give 6 to 9%, and the energy is still falling slowly at 40 ns. Bends and breaks in the stripes are a likely cause, but the texture was not analysed.

## Bearing on a real gate stack

The parameters are rough values in the regime of a hafnium-zirconium-oxide film on SiO₂. The oxide is on the thick side for a scaled transistor, and $g$ and $\rho$ are round choices; every time except the tunnelling time below scales with $\rho$. Measured coercive fields involve nucleation and need not equal the Landau value. The assumption most at risk is an insulating, charge-free interface. In the columnar model the peak oxide field is 7.1 MV/cm under the domains, where the model overestimates $P$ at the oxide, and 38 MV/cm in the uniform 5 V state, against a rough breakdown field of 10 MV/cm. The 5 V state is thus a numerical stress test, which a real oxide could not bear without injected charge. A metal-to-metal tunnelling estimate (barrier 3.1 eV, mass 0.4 electron masses, peak interface potential 0.95 V) gives a current of order 100 A/cm². Dividing the peak polarization, 15.7 µC/cm², by this current gives a compensation time between 100 and 200 ns, if the interface has states to hold the charge. About a quarter of the charge could then arrive within 40 ns. These figures depend exponentially on the inputs: a mass of 0.3 or 0.5 moves the time to about 20 or 900 ns, and an oxide 0.1 nm thinner or thicker to about 40 or 400 ns. Neglecting the charge is therefore at best a rough approximation in the runs above, and retention over longer times lies outside the model.

Other omissions, sized for the same stack:

- **Bending through the thickness.** Add $p\cos(\pi z/t_f)$ to a stripe of amplitude $P$. Minimizing $\frac12\lambda P^2+d_{01}Pp+\frac12Kp^2$ gives $p/P=-d_{01}/K$ and a shift $-d_{01}^2/K$ of $\lambda$. Here $d_{01}$ is the electrostatic coupling, and $K$ collects the Landau, gradient (same $g$ along $z$) and electrostatic stiffness. The result is $p/P=0.25$, with $P$ reduced at the oxide, and a 9% fall in $\lambda_{\min}$. At fixed $A$ this deepens the stripe energy by $\frac14|\Delta\lambda|A^2\approx0.8$ J/cm³, about a fifth. Letting $P$ vary freely along both $x$ and $z$ lowers the relaxed stripe from $-3.91$ to $-4.93$ J/cm³, about a quarter, and its peak oxide field from 6.4 to 5.6 MV/cm. These figures are for a formed stripe. Near $P=0$ the Landau part of $K$ is smaller and the bending stronger, so the columnar growth rate of the fastest wave is about a fifth too low. The columnar model is semi-quantitative here.
- **Lower electrode.** Replacing the lower metal by thick uncharged silicon raises $\lambda_{\min}$ by 1.3%. This concerns the stripes, not the uniform response.
- **Temperature.** A block half a period wide in both directions and $t_f$ high has an energy of 97 $k_BT$ at 300 K. This is large, but thermal fluctuations are not negligible: on this grid they are about 2 µC/cm² rms, a fifth of the domain rms and ten times the seed used above, so domains growing from thermal noise would form about 3 ns earlier.
- **Lattice.** Without depolarization a wall is $P_0\tanh(x/\xi)$ with $\xi=\sqrt{2g/|a|}=0.88$ nm, less than two lattice spacings of roughly 0.5 nm. Wall pinning by the lattice, absent here, may matter.

## Failure modes

- **Changing voltage.** The gate does work when $E$ changes, so $F$ may then rise. Compare energies at the same $E$ within each step.
- **Other Landau polynomials.** If $f''$ is not largest at the largest $|P|$, take $L$ as its maximum over the whole range of old and new values.
- **Filtering.** Removing high waves from $f'(P)$ alone leaves a force that is not the gradient of $F$, and (2) is no longer guaranteed if the field already contains such waves (if it does not, $\delta$ contains none either). Removing them from the whole increment $\delta$ is safe: the waves that remain in $\delta$ still obey (1), which is all the proof needs.
- **Rounding.** Near equilibrium the true drop falls below floating-point noise, so a test on computed energies needs a small allowance.

The remaining digits are in the numerical output.

## Numbers as computed

```
P0: 20.0 uC/cm2
intrinsic coercive field: 2.00 MV/cm
film 5.0 nm, oxide 1.5 nm, eps_r 30.0 and 3.9
g 1.0e-09 m3/F, rho 1.0 ohm m, grid 96x96, dx 0.50 nm
a: -2.598 1e9 m/F
b: 6.495 1e10 m5/(F C2)
kernel d at k=0: 2.627 1e9 m/F
largest lambda on grid: 79.03 1e9 m/F
minimum lambda, continuous k: 1.4070 1e9 m/F
minimum lambda, grid: 1.4071 1e9 m/F
preferred period 2pi/k*: 9.49 nm
largest kernel error vs Poisson: 2.8e-05 (relative)
gate voltage of stress test: 5.0 V
its field E: 3.023 MV/cm
its uniform polarization: 16.61 uC/cm2
f'' there: 2.777 1e9 m/F
step limit, explicit: 0.0244 ns
step limit, gradient implicit: 0.3701 ns
step limit, gradient+depol implicit: 1.4597 ns
uncertified tau 2.919 ns: first energy rise at step 3
certified run: 2 rejections, final tau 0.730 ns
exact stripe growth rate: 1.1910 1/ns
stabilizer S: 1.895 1e9 m/F
growth at tau 0.05 ns, S 0.000e9 m/F: 1.0828 1/ns
growth at tau 0.50 ns, S 0.000e9 m/F: 0.5995 1/ns
growth at tau 5.00 ns, S 0.000e9 m/F: 0.1109 1/ns
growth at tau 5.00 ns, S 1.895e9 m/F: 0.0586 1/ns
effective step of tau 5 ns with S: 0.4774 ns
relative rms error at 4 ns, tau 0.02 ns: 0.04500 
relative rms error at 4 ns, tau 0.01 ns: 0.02234 
relative rms error at 4 ns, tau 0.005 ns: 0.01113 
tau 0.05 ns: F(10 ns) -3.35281, F(40 ns) -3.66396 J/cm3
  accepted 800, rejected 0, final tau 0.050 ns
tau 0.5 ns: F(10 ns) -1.54536, F(40 ns) -3.58330 J/cm3
  accepted 80, rejected 0, final tau 0.500 ns
tau 5.0 ns: F(10 ns) -0.00033, F(40 ns) -0.14940 J/cm3
  accepted 8, rejected 0, final tau 5.000 ns
domain period from mean k: 9.36 nm
domain peak |P|: 15.70 uC/cm2
single-sinusoid amplitude: 15.64 uC/cm2
single-sinusoid energy: -3.6396 J/cm3
relaxed straight-stripe energy: -3.9054 J/cm3
peak interface potential, domains: 0.951 V
peak oxide field, domains: 7.06 MV/cm
oxide field, 5 V uniform state: 37.8 MV/cm
tunnelling estimate: 9.4e+01 A/cm2
charge compensation time: 1.7e+02 ns
thickness bending of P / mean P: 0.247 
its shift of lambda: -8.9 %
lambda change, uncharged Si: 1.28 %
domain block energy / kT at 300 K: 97.0 
wall half-width scale: 0.877 nm
```
